# Growth law of alumina scales with columnar grains that widen inward: a numerical check

```python
"""Growth of an alumina scale whose columnar grains widen with depth.

Result under test: if only grain boundaries carry oxygen inward, and
electronic carriers do not limit the flux, then
    g0*X**2/2 + a*X**3/6 = 2*B*t
X  scale thickness, t time, z depth below the gas surface
g0 + a*z  mean column width at depth z
B  integral of (boundary width * boundary diffusivity) d(mu)/(kB*T),
   mu being the chemical potential of an oxygen atom
Growth is parabolic when thin and tends to a cubic law when thick.
Lengths are in micrometres and times in seconds unless a name says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar

HOUR = constants.hour
KB_EV = constants.k / constants.e
rng = np.random.default_rng(7)


def thickness(time, width0, slope, transport):
    """Closed solution of the growth law for the thickness."""
    length = width0 / slope
    h = 6 * transport * np.asarray(time) / (slope * length**3) - 1
    root = np.cos(np.arccos(h + 0j) / 3).real
    return length * (2 * root - 1)


def growth_exponent(x, width0, slope):
    """Closed form of d ln X / d ln t."""
    s = slope * x / width0
    return (3 + s) / (6 + 3 * s)


# ---- Rough round parameters: alumina scale in hot air ----
# p_metal is for an Al activity near 0.4; the lower activity in an Fe-Cr-Al
# alloy gives a pressure orders of magnitude higher
temperature = 1473.0          # K
width0 = 0.2                  # column width at the gas surface
slope = 0.15                  # widening per unit depth
delta = 1e-3                  # boundary width
D_boundary = 2.5e-4           # um^2/s
D_lattice = 1e-10             # um^2/s
p_gas, p_metal = 0.2, 1e-28   # bar, oxygen pressure at the two faces
drive = 0.5 * np.log(p_gas / p_metal)
B = delta * D_boundary * drive
ell = width0 / slope

# ---- Test: boundary area fraction of hexagonal columns, by counting ----
band = 0.04                   # boundary width / distance across flats
uv = rng.random((400000, 2))
cell = np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
points = uv @ cell
sites = np.array([[i, j] for i in range(-1, 3) for j in range(-1, 3)]) @ cell
dist2 = np.stack([((points - s)**2).sum(axis=1) for s in sites], axis=1)
two = np.partition(dist2, 1, axis=1)[:, :2]
counted = np.mean((two[:, 1] - two[:, 0]) / 2 < band / 2)
# allowed: overlap at corners (band/2 = 2 %) plus sampling noise
assert abs(counted / (2 * band) - 1) < 0.04

# ---- Test: separated flux formula when diffusivity varies with mu ----
def diff_of_u(u):
    return 0.2 + np.exp(0.3 * u)


def end_potential(flux, depth=7.0):
    sol = solve_ivp(lambda z, u: -flux * (1 + 0.5 * z) / (2 * diff_of_u(u)),
                    (0, depth), [0.0], rtol=1e-9, atol=1e-10)
    return sol.y[0, -1]


flux_solved = brentq(lambda j: end_potential(j) + 6.0, 0.01, 2.0, xtol=1e-11)
flux_formula = (2 * quad(diff_of_u, -6, 0)[0]
                / quad(lambda z: 1 + 0.5 * z, 0, 7)[0])
assert abs(flux_solved / flux_formula - 1) < 1e-6

# ---- Test: scale grown layer by layer, resistances added one by one ----
layer = 0.005 * ell
edges = layer * np.arange(40001)
middles = edges[:-1] + layer / 2
resist = np.concatenate(
    ([0.0], np.cumsum((width0 + slope * middles) * layer / (2 * B))))
times = cumulative_trapezoid(resist, edges, initial=0)
keep = slice(20, -1)
assert np.allclose(thickness(times[keep], width0, slope, B), edges[keep],
                   rtol=1e-4)
measured = np.gradient(np.log(edges[1:]), np.log(times[1:]))[19:-1]
assert np.allclose(measured, growth_exponent(edges[20:-1], width0, slope),
                   atol=1e-3)
lead = np.cbrt(12 * B * times[-1] / slope) - edges[-1]
assert abs(lead / ell - 1) < 0.01

# ---- Test: instantaneous parabolic constant ----
t_end = 1000 * HOUR
x_end = float(thickness(t_end, width0, slope, B))
step = 1e-3 * t_end
x_hi = thickness(t_end + step, width0, slope, B)
x_lo = thickness(t_end - step, width0, slope, B)
k_inst = 4 * B / (width0 + slope * x_end / 2)
assert abs((x_hi**2 - x_lo**2) / (2 * step) / k_inst - 1) < 1e-5

# ---- Boundaries that merge at random, without lateral exchange ----
def merging_ratio(depths, count0=300000):
    """Resistance of merging lines / layers in series; depth in g0/a."""
    picks = rng.random((count0, 2)).tolist()
    offset = [0.0] * count0   # resistance to gas surface minus depth
    merged, ratios = 0, []
    for depth in depths:
        while True:
            z = (merged + 1) / (count0 - merged - 1)
            if z > depth:
                break
            n = len(offset)
            i = int(picks[merged][0] * n)
            first = offset[i] + z
            offset[i] = offset[-1]
            offset.pop()
            j = int(picks[merged][1] * (n - 1))
            second = offset[j] + z
            offset[j] = first * second / (first + second) - z
            merged += 1
        total = count0 / np.sum(1 / (np.array(offset) + depth))
        ratios.append(total / (depth + depth**2 / 2))
    return ratios


ratio_example, ratio_50, ratio_100 = merging_ratio([x_end / ell, 50., 100.])
assert min(ratio_example, ratio_50, ratio_100) > 1
# allowed: sampling noise of a few thousand surviving lines
assert abs(ratio_100 / ratio_50 - 1) < 0.04

# ---- Lattice path in parallel with the boundaries ----
width_c = 2 * delta * D_boundary / D_lattice
series = width0 * x_end + slope * x_end**2 / 2
with_lattice = quad(lambda z: 1 / (1 / (width0 + slope * z) + 1 / width_c),
                    0, x_end)[0]
lattice_change = 1 - with_lattice / series
xg = np.geomspace(1e-4, 1e9, 20001)
gg = width0 + slope * xg
rg = cumulative_trapezoid(1 / (1 / gg + 1 / width_c), xg, initial=0)
rg += width0 * xg[0]
tg = cumulative_trapezoid(rg, xg, initial=0) + width0 * xg[0]**2 / 2
inverse_exp = xg * rg / tg
assert inverse_exp.max() > 2.9
assert abs(inverse_exp[-1] - 2) < 0.02
x_return = xg[np.where(inverse_exp > 2.5)[0][-1]]

# ---- Part of the oxide grows outward, with columns of width g0 ----
outward = 0.1
x_outward = float(thickness(t_end, width0, slope * (1 - outward)**2, B))
xs = np.linspace(0, x_outward, 401)
rs = []
for x in xs:
    zz = np.linspace(0, x, 2001)
    rs.append(trapezoid(width0 + slope * np.maximum(zz - outward * x, 0), zz))
assert abs(trapezoid(rs, xs) / (2 * B) / t_end - 1) < 1e-4

# ---- All columns coarsen steadily by a given share during exposure ----
coarsen = 0.2
x_coarsen = float(thickness(t_end * np.log(1 + coarsen) / coarsen,
                            width0, slope, B))


def square_rate(t, y):
    width = width0 + slope * np.sqrt(np.maximum(y, 0)) / 2
    return 4 * B / (width * (1 + coarsen * t / t_end))


sol = solve_ivp(square_rate, (0, t_end), [0.0], rtol=1e-9, atol=1e-10)
assert abs(np.sqrt(sol.y[0, -1]) / x_coarsen - 1) < 1e-5

# ---- Other neglected effects, sized with rough values ----
drive_shift = 0.5 * np.log(p_gas / (100 * p_metal))
x_pressure = float(thickness(t_end, width0, slope, B * drive_shift / drive))
activation = 4.0              # eV
hotter = np.exp(activation / KB_EV
                * (1 / temperature - 1 / (temperature + 10)))
x_hot = float(thickness(t_end, width0, slope, B * hotter))

al_share = 2 * 26.98 / (2 * 26.98 + 3 * 16.00)
sheet, rho_oxide, rho_alloy, al_alloy = 1000.0, 3.95, 7.2, 0.05
al_used = 2 * x_end * rho_oxide * al_share / (sheet * rho_alloy * al_alloy)

young, poisson = 380e9, 0.25  # Pa, dimensionless
mismatch, cooling = 5e-6, 1180.0
strain = mismatch * cooling
energy_density = young * strain**2 / (1 - poisson)
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))


def elastic(q):
    """Energy density in MPa; q is normal strain / in-plane strain."""
    return strain**2 * (lame * (2 + q)**2 / 2 + shear * (2 + q**2)) / 1e6


relaxed = minimize_scalar(elastic, bounds=(-2, 2), method="bounded").fun
assert abs(relaxed * 1e6 / energy_density - 1) < 1e-6
energy_area = energy_density * x_end * 1e-6
toughness = 100.0             # J/m^2
x_spall = toughness / energy_density * 1e6

# ---- Crossover ----
x_cross = 3 * ell
t_cross = 4.5 * width0 * ell**2 / B
assert abs(float(thickness(t_cross, width0, slope, B)) / x_cross - 1) < 1e-9
x_29 = brentq(lambda x: 1 / growth_exponent(x, width0, slope) - 2.9,
              ell, 100 * ell)
t_29 = (width0 * x_29**2 / 2 + slope * x_29**3 / 6) / (2 * B)
assert abs(x_29 / ell - 27) < 1e-6

print(f"Temperature: {temperature:.0f} K")
print(f"Surface column width g0: {width0:.2f} um; widening a: {slope:.2f}")
print(f"Boundary width: {delta*1e3:.1f} nm")
print(f"Boundary diffusivity: {D_boundary:.2e} um^2/s")
print(f"Lattice diffusivity: {D_lattice:.1e} um^2/s")
print(f"Oxygen pressure, gas side: {p_gas:.1f} bar")
print(f"Oxygen pressure, metal side: {p_metal:.0e} bar")
print(f"Drop of mu/(kB T): {drive:.2f}")
print(f"Transport integral B: {B:.3e} um^3/s")
print(f"Length g0/a: {ell:.3f} um")
print(f"Crossover thickness: {x_cross:.2f} um, time: {t_cross/HOUR:.1f} h")
print(f"Inverse exponent 2.9 at: {x_29:.1f} um, {t_29/HOUR:.0f} h")
print("Columns: time h | X um | exponent | parabolic um | cubic um")
for hours in (1, 10, 100, 1000, 10000):
    t = hours * HOUR
    x = float(thickness(t, width0, slope, B))
    print(f"{hours:6d} | {x:.3f} | {growth_exponent(x, width0, slope):.3f}"
          f" | {np.sqrt(4*B*t/width0):.3f} | {np.cbrt(12*B*t/slope):.3f}")
print(f"Column width at metal, 1000 h: {width0+slope*x_end:.2f} um")
print(f"d(X^2)/dt when thin: {4*B/width0*HOUR:.3f} um^2/h")
print(f"d(X^2)/dt at 1000 h: {k_inst*HOUR:.3f} um^2/h")
print(f"Counted boundary fraction / (2 delta/g): {counted/(2*band):.3f}"
      f" at delta/g = {band:.2f}")
print(f"Flux, solved / formula: {flux_solved/flux_formula:.7f}")
print(f"Lead of cubic curve at X = 200 g0/a: {lead/ell:.4f} g0/a")
print(f"Merging / series resistance, 1000 h: {ratio_example:.3f}")
print(f"Same ratio at depth 50 g0/a: {ratio_50:.3f}")
print(f"Same ratio at depth 100 g0/a: {ratio_100:.3f}")
print(f"Width where lattice equals boundary: {width_c/1000:.2f} mm")
print(f"Resistance cut by lattice, 1000 h: {lattice_change*100:.3f} %")
print(f"Largest inverse exponent with lattice: {inverse_exp.max():.3f}")
print(f"Back to inverse exponent 2.5 at: {x_return/1000:.0f} mm")
print(f"X at 1000 h, {outward*100:.0f} % outward: {x_outward:.2f} um")
print(f"X at 1000 h, {coarsen*100:.0f} % coarsening: {x_coarsen:.2f} um")
print(f"X at 1000 h, metal-side pressure x100, constant D: {x_pressure:.2f} um")
print(f"X at 1000 h, 10 K hotter ({activation:.0f} eV): {x_hot:.2f} um")
print(f"Alloy: {al_alloy*100:.0f} wt% Al, {rho_alloy:.1f} g/cm^3;"
      f" oxide {rho_oxide:.2f} g/cm^3")
print(f"Al used from {sheet/1000:.0f} mm sheet, both faces:"
      f" {al_used*100:.1f} %")
print(f"Oxide modulus: {young/1e9:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"Expansion mismatch: {mismatch:.1e} /K; cooling: {cooling:.0f} K")
print(f"Elastic energy on cooling, 1000 h: {energy_area:.0f} J/m^2")
print(f"Thickness storing {toughness:.0f} J/m^2: {x_spall:.1f} um")
print("OK")
```

Running it gives:

```
Temperature: 1473 K
Surface column width g0: 0.20 um; widening a: 0.15
Boundary width: 1.0 nm
Boundary diffusivity: 2.50e-04 um^2/s
Lattice diffusivity: 1.0e-10 um^2/s
Oxygen pressure, gas side: 0.2 bar
Oxygen pressure, metal side: 1e-28 bar
Drop of mu/(kB T): 31.43
Transport integral B: 7.858e-06 um^3/s
Length g0/a: 1.333 um
Crossover thickness: 4.00 um, time: 56.6 h
Inverse exponent 2.9 at: 36.0 um, 22907 h
Columns: time h | X um | exponent | parabolic um | cubic um
     1 | 0.694 | 0.466 | 0.752 | 1.313
    10 | 1.950 | 0.430 | 2.379 | 2.829
   100 | 5.011 | 0.391 | 7.522 | 6.094
  1000 | 11.922 | 0.364 | 23.786 | 13.129
 10000 | 27.013 | 0.348 | 75.217 | 28.286
Column width at metal, 1000 h: 1.99 um
d(X^2)/dt when thin: 0.566 um^2/h
d(X^2)/dt at 1000 h: 0.103 um^2/h
Counted boundary fraction / (2 delta/g): 0.978 at delta/g = 0.04
Flux, solved / formula: 1.0000000
Lead of cubic curve at X = 200 g0/a: 0.9950 g0/a
Merging / series resistance, 1000 h: 1.146
Same ratio at depth 50 g0/a: 1.159
Same ratio at depth 100 g0/a: 1.159
Width where lattice equals boundary: 5.00 mm
Resistance cut by lattice, 1000 h: 0.027 %
Largest inverse exponent with lattice: 2.985
Back to inverse exponent 2.5 at: 89 mm
X at 1000 h, 10 % outward: 12.62 um
X at 1000 h, 20 % coarsening: 11.53 um
X at 1000 h, metal-side pressure x100, constant D: 11.60 um
X at 1000 h, 10 K hotter (4 eV): 12.88 um
Alloy: 5 wt% Al, 7.2 g/cm^3; oxide 3.95 g/cm^3
Al used from 1 mm sheet, both faces: 13.8 %
Oxide modulus: 380 GPa; Poisson ratio: 0.25
Expansion mismatch: 5.0e-06 /K; cooling: 1180 K
Elastic energy on cooling, 1000 h: 210 J/m^2
Thickness storing 100 J/m^2: 5.7 um
OK
```
